# How fast a constant plasma current charges an oxide layer

## Question

I am working through a problem on surface charging during plasma processing, and I cannot make it come out cleanly:

> A net current density of 1 mA/cm² arrives at the surface of a silicon dioxide layer 1 µm thick. Show that the layer charges by 10 V in about 35 µs, ignoring leakage.

I assume that this is a capacitor problem, but four things bother me.

1. No area is given. How can I find a capacitance, or a current?
2. The field of a charged sheet is $\sigma/2\epsilon_0$ on each side. If I put half of the field into the oxide, my time is twice as long. Why is that wrong?
3. My formula has the thickness in the denominator, so a thicker oxide reaches 10 V sooner. That looks backwards.
4. How small must the leakage be before I may ignore it?

## Answer

It is a capacitor problem, and the four points can be settled one after another. I use SI units throughout.

### What is assumed

Let the oxide fill the region $0<z<d$. The substrate lies below $z=0$ and is a conductor at fixed potential. The plasma is above $z=d$. The charge per area on the top surface is $\sigma$, and the voltage across the oxide is

$$V=\phi(d)-\phi(0).$$

The layer starts uncharged. The current density $J$ is the net one, ion current minus electron current, counted positive when it brings positive charge to the surface. It is taken as constant. All the charge that arrives stays on the top surface, and the charged region is much wider than $d$, so that the fields depend on $z$ alone.

### From current to charge

Take a patch of area $A$. The current into it is $JA$ and its charge is $\sigma A$. With no leakage, conservation of charge reads

$$\frac{d(\sigma A)}{dt}=JA .$$

The area is constant and cancels:

$$\frac{d\sigma}{dt}=J,\qquad \sigma(t)=Jt ,$$

where $\sigma(0)=0$ has been used. This answers your first point. A larger patch collects more current, but it also has more capacitance to fill, in the same proportion. Only quantities per area are needed.

### From charge to voltage

There is no free charge inside the oxide, so Gauss's law gives $dD_z/dz=0$ there. The displacement $D_z=\epsilon_r\epsilon_0E_z$ is uniform, and so is the field $E_z$.

Now put a flat box around the top surface. The flux leaving through its upper face minus the flux entering through its lower face equals the enclosed charge:

$$\epsilon_0E_a-\epsilon_r\epsilon_0E_z=\sigma ,$$

where $E_a$ is the upward field just above the surface. The potential difference follows from $E_z=-d\phi/dz$:

$$V=-\int_0^dE_z\,dz=-E_zd,\qquad\text{so}\qquad E_z=-\frac{V}{d}.$$

The minus sign says that the field below a positive surface points down, towards the substrate. Inserting it in the box equation gives

$$\epsilon_0E_a+\epsilon_r\epsilon_0\frac{V}{d}=\sigma. \tag{1}$$

If the first term is negligible, a point I return to at once, then

$$V=\frac{\sigma d}{\epsilon_r\epsilon_0}=\frac{\sigma}{c},\qquad c=\frac{\epsilon_r\epsilon_0}{d}, \tag{2}$$

with $c$ the capacitance per area.

### Why the field is not halved

The value $\sigma/2\epsilon_0$ belongs to a single sheet in empty space, with nothing to distinguish its two sides. Here the two sides differ, because a conductor lies close below the sheet and nothing comparable lies close above it.

To see how the flux divides, replace the plasma side by a simple model: an empty gap of height $s$, closed at the top by a conducting plane at the potential of the substrate. The surface is at $V$ relative to both conductors. The upward field in the gap is then $E_a=V/s$, and equation (1) becomes

$$\sigma=\left(\frac{\epsilon_0}{s}+\frac{\epsilon_r\epsilon_0}{d}\right)V .$$

The two capacitances per area add. Solving for $V$ and taking out the oxide term,

$$V=\frac{\sigma d}{\epsilon_r\epsilon_0}\;\frac{1}{1+d/(\epsilon_rs)} . \tag{3}$$

Your factor of one half appears when $d/(\epsilon_rs)=1$, that is, when the gap and the oxide have equal capacitances. In the opposite case, $s\gg d/\epsilon_r$, nearly all the flux goes down through the oxide and equation (2) holds. For $d=1$ µm, $\epsilon_r=3.9$ and a gap of 40 µm,

$$\frac{d}{\epsilon_rs}=\frac{1}{3.9\times40}=0.0064 ,$$

and a charge that would give 10 V by equation (2) gives 9.936 V.

A real sheath contains space charge and has a field of its own, which this empty gap leaves out. Equation (1) supplies the more general condition: the field above may be neglected if $|E_a|\ll\epsilon_rV/d$.

### The charging time

Combine $\sigma=Jt$ with equation (2):

$$V(t)=\frac{Jt}{c}=\frac{Jd}{\epsilon_r\epsilon_0}\,t .$$

The voltage rises linearly. Solving for the time at which it reaches the value $V$,

$$\boxed{\,t_0=\frac{cV}{J}=\frac{\epsilon_r\epsilon_0V}{Jd}\,} \tag{4}$$

The units are right: $\epsilon_0V$ has the unit (F/m)·V = C/m, while $Jd$ has the unit A/m, and C/A is a second.

### The numbers

The current density must be converted with care, since the square centimetre is in the denominator:

$$J=\frac{10^{-3}\ \text{A}}{10^{-4}\ \text{m}^2}=10\ \text{A/m}^2 .$$

The problem does not give the permittivity. I take the customary static value for silicon dioxide, $\epsilon_r=3.9$, as an input. Then

$$c=\frac{3.9\times8.854\times10^{-12}\ \text{F/m}}{10^{-6}\ \text{m}}=3.453\times10^{-5}\ \text{F/m}^2 .$$

The charge per area needed for 10 V is

$$\sigma=cV=3.453\times10^{-4}\ \text{C/m}^2 ,$$

and the time to deliver it is

$$t_0=\frac{\sigma}{J}=\frac{3.453\times10^{-4}\ \text{C/m}^2}{10\ \text{A/m}^2}=3.453\times10^{-5}\ \text{s}\approx35\ \text{µs}.$$

This is the result you were asked to show. The voltage climbs at $J/c=0.29$ V/µs. Since $\epsilon_r$ was entered with two figures and $t_0$ is proportional to it, two figures are all that the time deserves. If you leave out $\epsilon_r$, your answer is too short by the factor 3.9.

As a check that does not use the plate formula, Poisson's equation was solved on a grid for a charged surface with oxide below and vacuum above. No flux was allowed through the top of the grid, so the field above the surface is negligible here too, as equation (2) assumes. The resulting voltage per charge was then used to integrate the charging in time. The crossing of 10 V comes at 34.53 µs, in agreement with equation (4). The values are in the numerical output.

Dividing $\sigma$ by the elementary charge gives about 2200 elementary charges on each square micrometre.

### Why a thicker oxide reaches 10 V sooner

Your formula is right. Write the magnitude of the oxide field as $E=V/d$. Equation (4) then becomes

$$t_0=\frac{\epsilon_r\epsilon_0E}{J}. \tag{5}$$

The thickness has gone. The surface charge fixes the field, and the current fixes how fast the charge grows, so the field rises at the same rate in a thick layer as in a thin one. The voltage is this field multiplied by the distance over which it acts. The thicker layer therefore gains voltage faster.

For 2 µm of oxide, the time to 10 V is 17.27 µs, half the earlier value. At that moment the field is also half as large. After 34.53 µs the thicker layer has the same field as the 1 µm layer had at 10 V, but a voltage of 20 V.

This matters when you ask about damage. In the example the field is

$$E=\frac{10\ \text{V}}{10^{-6}\ \text{m}}=10^7\ \text{V/m}.$$

The breakdown field of good silicon dioxide is, roughly, $10^9$ V/m. Ten volts across one micrometre is thus about a hundredth of the breakdown field, and does not by itself threaten a sound layer. The same 10 V across an oxide of 10 nm would mean a field of $10^9$ V/m. A voltage without a thickness says little about the stress on an oxide.

### How small the leakage must be

Let the oxide leak like a resistor. If $r$ is its resistance times area, the leakage current density is $V/r$, and it removes charge from the surface:

$$c\,\frac{dV}{dt}=J-\frac{V}{r}. \tag{6}$$

Separate the variables and integrate from zero voltage at $t=0$ to the target voltage $V$ at the time $t_{\rm leak}$:

$$\int_0^{V}\frac{dV'}{J-V'/r}=\frac{t_{\rm leak}}{c}.$$

The derivative of $\ln(J-V'/r)$ with respect to $V'$ is $-\dfrac{1}{r}\dfrac{1}{J-V'/r}$, so the integral on the left is

$$-r\Big[\ln(J-V'/r)\Big]_0^{V}=-r\ln\!\left(1-\frac{V}{rJ}\right).$$

The combination inside the logarithm has a direct meaning. Define

$$f=\frac{V/r}{J},$$

the leakage current at the target voltage as a fraction of the arriving current. Then

$$t_{\rm leak}=-rc\ln(1-f).$$

From the definition of $f$ we have $r=V/(fJ)$, hence $rc=cV/(fJ)=t_0/f$. The ratio of the two times depends on $f$ alone:

$$\frac{t_{\rm leak}}{t_0}=\frac{-\ln(1-f)}{f}. \tag{7}$$

For small $f$ the series $-\ln(1-f)=f+f^2/2+f^3/3+\dots$ gives

$$\frac{t_{\rm leak}}{t_0}\approx1+\frac f2 .$$

The factor one half has a plain reason. To leading order the voltage still rises linearly from zero, so the average leakage during the charging is half of its final value.

Three cases show the range:

- **Weak leakage, $f=0.01$.** The time is longer by the factor 1.005, which gives 34.7 µs. The leakage may be ignored.
- **Strong leakage, $f=0.5$.** The factor is 1.386 and the time is 47.9 µs. The answer "about 35 µs" is no longer right.
- **Leakage that wins, $f=1.25$.** The target is never reached. Setting $dV/dt=0$ in equation (6) gives the final voltage $rJ=10\ \text{V}/1.25=8$ V, and the numerical integration levels off at 8.00 V.

At $f=1$ the final voltage equals the target, which is approached but not reached in any finite time.

You can turn the condition into a resistivity. For $f=0.01$,

$$r=\frac{V}{fJ}=\frac{10\ \text{V}}{0.01\times10\ \text{A/m}^2}=100\ \Omega\,\text{m}^2 .$$

Dividing by the thickness gives a resistivity $\rho=r/d=10^8\ \Omega\,$m. A larger resistivity makes the delay smaller still.

There is a second way to read the condition. Since $r=\rho d$ and $c=\epsilon_r\epsilon_0/d$, the product $rc=\rho\epsilon_r\epsilon_0$ is the time in which the voltage of a charged layer, discharging through itself with no arriving current, falls to $1/e$ of its initial value, and $f=t_0/(rc)$. Leakage may be ignored when charging is much faster than this self-discharge. All of this holds for an ohmic leak. If the conduction grows faster than linearly with the field, a resistance measured at low voltage underestimates the loss at high voltage.

### When the other assumptions fail

**The current is not constant.** In a real plasma this is to be expected. A surface that becomes more positive attracts electrons and repels positive ions, so the net positive current tends to fall as the voltage rises. Without leakage, conservation of charge still gives

$$\int_0^tJ(t')\,dt'=cV .$$

Suppose that $J$ starts at $J_0=1$ mA/cm² and never exceeds this value. The integral is then at most $J_0t$, so that $t\ge cV/J_0$. The 35 µs becomes a lower bound on the charging time. If the net current falls to zero before 10 V is reached, charging stops there. Since $J$ is the net current density, you must not insert the ion current alone when electrons are arriving as well. With equal ion and electron currents the surface does not charge at all.

**The charged region is narrow.** Equation (2) needs a region much wider than the oxide is thick. Think of a uniformly charged surface as a strip plus the rest of the surface. Every positive charge above the earthed substrate contributes a positive potential, so taking away the charge outside the strip lowers the voltage at its centre. How much it is lowered depends on the width. With the surface charge that gives 10 V on a uniform layer, the grid solution for 1 µm of oxide gives these centre voltages:

- strip 40 µm wide: 9.9 V;
- strip 2 µm wide: 7.3 V.

The plate formula is good for the first and poor for the second. At the same current density, the centre of the 2 µm strip reaches 10 V only after $34.5\ \text{µs}\times10/7.3\approx47$ µs, and an isolated narrower strip takes longer still. For small, isolated charged areas on a patterned wafer, 35 µs is therefore too short.

**The charge does not stay on top.** Suppose that it is trapped at a height $a<d$ above the substrate. With negligible field above the surface, there is also no field between the trapped charge and the surface. The field $\sigma/(\epsilon_r\epsilon_0)$ then acts over the distance $a$ only, and the voltage is $\sigma a/(\epsilon_r\epsilon_0)$. The time to 10 V is longer by the factor $d/a$.

**The substrate is a semiconductor.** The charge that balances $\sigma$ may then be spread over some depth below the oxide. Equation (1) involves only the top surface and the uniform field in the oxide, so the voltage across the oxide is unchanged. An extra voltage appears inside the silicon, however, and the potential of the surface relative to the back of the wafer is no longer equal to $V$.

**The layer is charged at the start.** If the voltage is $V_0$ at $t=0$, the current has to supply only the difference, and $t=c(V-V_0)/J$. The phrase "charges by 10 V" covers this case too: without leakage and at constant $J$, a rise of 10 V takes the same 35 µs from any starting voltage.

## Computed values

```
INPUTS
net current density: 10.0 A/m^2
oxide thickness: 1.0 um
relative permittivity: 3.9
vacuum permittivity: 8.8542e-12 F/m
target voltage: 10.0 V
CHARGING WITHOUT LEAKAGE
capacitance per area: 3.4531e-05 F/m^2
surface charge at target: 3.4531e-04 C/m^2
elementary charges per um^2: 2155
oxide field at target: 1.00e+07 V/m
charging rate: 0.2896 V/us
time from formula: 34.53 us
time from Poisson and integration: 34.53 us
time to target voltage, 2 um oxide: 17.27 us
time to same field, 2 um oxide: 34.53 us
LIMITS OF THE PLATE MODEL, SAME SURFACE CHARGE
empty gap above surface: 40 um
voltage with earthed plane above gap: 9.936 V
wide strip, full width: 40 um
wide strip, centre voltage: 9.94 V
narrow strip, full width: 2 um
narrow strip, centre voltage: 7.3 V
OHMIC LEAKAGE
leak fraction 0.01: time ratio 1.0050, time 34.71 us
leak fraction 0.50: time ratio 1.3863, time 47.87 us
leak fraction 1.25: final voltage 8.00 V
```
